# Background-limited photoconductor noise: limits and scaling

**Premises.** Photons of flux density $\Phi$ arrive independently on area $A$ and generate carriers at mean rate $g=\eta\Phi A$. Each carrier recombines independently at rate $1/\tau$. Contacts replenish carriers, and one carrier contributes current $q/t$, where $t$ is the transit time. Bias is constant, the amplifier is noiseless, and thermal generation is omitted. Spectra are one-sided, per hertz; $\omega=2\pi f$.

## 1. Count the noise

The mean number is $N=g\tau$, so $I=qgG$ with $G=\tau/t$.

**Predict:** does recombination add noise?

Yes. Generation and recombination are event streams of equal mean rate, each contributing $2g$ to the source spectrum. The rate equation $\dot{\delta N}=-\delta N/\tau+\xi$ then gives

$$S_N=\frac{4g\tau^2}{1+\omega^2\tau^2},\qquad S_I=\frac{q^2}{t^2}S_N=\frac{4qGI}{1+\omega^2\tau^2}.$$

At low frequency this is twice the amplified shot noise $2qGI$. With $x=\omega\tau$, the roll-off factor is $1-x^2$ for small $x$ and $x^{-2}(1-x^{-2})$ for large $x$, to leading correction. The crossover is $x=1$.

## 2. Let dimensions speak

Define $D^*=\sqrt A\,\mathcal R/\sqrt S$, where $\mathcal R$ is signal current per optical power and $S$ the total current noise.

**Predict:** how does $D^*$ depend on $\Phi$?

Energy, length and time allow

$$D^*=\frac{\lambda}{hc\sqrt\Phi}\,F(\eta,G,\omega\tau,\Phi A\tau).$$

For signal and background of equal $\eta$, $\mathcal R=\eta qG\lambda/(hc\sqrt{1+x^2})$. Setting $S=S_I$ fixes $F=\sqrt\eta/2$:

$$D_B^*=\frac{\lambda}{2hc}\sqrt{\frac{\eta}{\Phi}}.$$

Gain and roll-off cancel. A photodiode of equal $\eta$ and unit gain, limited by shot noise $2q^2g$, has $D^*$ larger by $\sqrt2$.

## 3. Add a floor

Let a fixed resistance $R_d$ add independent Nyquist noise $4k_BT/R_d$, with $\hbar\omega\ll k_BT$.

**Predict:** does gain still cancel?

No: this noise is not amplified. Dividing it by $S_I$ gives

$$J=J_0(1+x^2),\quad J_0=\frac{k_BT}{R_dq^2G^2\eta\Phi A},\quad D^*=\frac{D_B^*}{\sqrt{1+J}}.$$

For small $J$, $D^*\simeq D_B^*(1-J/2)$; for large $J$, $D^*\simeq D_B^*J^{-1/2}[1-1/(2J)]$. The crossover is $J=1$.

## 4. Numbers and crossovers

Take a model HgCdTe photoconductor at $\lambda=$ 10 µm and $T=$ 77 K. Assumed parameters are $\eta=$ 0.7, $\Phi=$ 10¹⁷ cm⁻² s⁻¹, a square of side 50 µm, $\tau=$ 1 µs, $t=$ 0.02 µs and $R_d=$ 100 Ω.

Then $G=$ 50.0, $I=$ 14.0 µA and $S_I(0)=$ 4.49 × 10⁻²² A²/Hz. The background limit is $D_B^*=$ 6.66 × 10¹⁰ cm Hz$^{1/2}$/W. With $J_0=$ 0.0947, the floor lowers it to 6.37 × 10¹⁰ cm Hz$^{1/2}$/W at low frequency.

Vary one quantity at $x\ll1$, holding the others fixed:

| Quantity | $D^*$, $J\ll1$ | $D^*$, $J\gg1$ | Crossover |
|---|---|---|---|
| $\Phi$ | $\Phi^{-1/2}$ | constant | 9.47 × 10¹⁵ cm⁻² s⁻¹ |
| $\eta$ | $\eta^{1/2}$ | $\eta$ | 0.0663 |
| $G$ | constant | $G$ | 15.4 |
| $A$ | constant | $A^{1/2}$ | 237 µm² |
| $R_d/T$ | constant | $(R_d/T)^{1/2}$ | 0.123 Ω/K |
| $\lambda$ | $\lambda$ | $\lambda$ | none |

**Predict:** does $D^*$ fall at $\omega\tau=1$?

The signal and $S_I$ roll off there, at 159 kHz. The noise crossover $J=1$ lies at $x=\sqrt{1/J_0-1}$, or 492 kHz. Beyond it, $D^*$ tends to $D_B^*/(\sqrt{J_0}\,x)$, with leading correction factor $1-(1+J_0)/(2J_0x^2)$. At small $x$, the factor relative to the zero-frequency value is $1-J_0x^2/[2(1+J_0)]$.

Finally, vary $\tau$ at fixed $t$. Since $J_0\tau^2$ is then constant, $J=(J_0\tau^2)(\tau^{-2}+\omega^2)$. Short lifetimes give $J\propto\tau^{-2}$; long ones leave the floor $J_0\tau^2\omega^2$. These regimes meet at $\tau=1/\omega$, with respective correction factors $1+\omega^2\tau^2$ and $1+1/(\omega^2\tau^2)$.